# Purge times that clear only the more weakly binding surface: verification in Python

```python
"""Purge window for two surfaces that bind a molecule with different energies.

Result under test: residence time tau = exp(E/kT)/nu, and a purge of length t
clears only the weak surface when
    tau_weak*ln(1/eps) <= t <= -tau_strong*ln(1-delta),
eps = largest weak coverage allowed, delta = largest strong loss allowed.
E = desorption energy (eV), nu = desorption prefactor (1/s), T = temperature.
A chamber model with gas flushing and readsorption then sizes what the
simple result neglects. Coverages are fractions of a full layer.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

K_EV = const.k / const.e
NU = 1e13
T0 = 450.0
E_WEAK, E_STRONG = 0.9, 1.3
EPS, DELTA = 1e-3, 0.05
PURGE = 0.8                      # chosen purge, s

# Rough values for a small single-wafer reactor
MASS_U = 200.0
PRESSURE_TORR = 0.1
STICKING = 0.1
SITES_NM2 = 3.0
WAFER_DIAMETER_MM = 300.0
VOLUME_L = 1.0
FLUSH = 0.05                     # gas flush time constant, s


def residence(energy, temp=T0, nu=NU):
    return np.exp(energy / (K_EV * temp)) / nu


def survival_by_attempts(energy, time):
    """Chance that nu*time independent escape attempts all fail."""
    success = np.exp(-energy / (K_EV * T0))
    return np.exp(NU * time * np.log1p(-success))


def chamber_rates(temp, sticking):
    """Arrival rate per empty site, and sites of one surface per gas molecule."""
    density = PRESSURE_TORR * const.torr / (const.k * temp)
    speed = np.sqrt(8 * const.k * temp / (np.pi * MASS_U * const.atomic_mass))
    sites = SITES_NM2 * 1e18
    half_area = 0.5 * np.pi * (WAFER_DIAMETER_MM * 1e-3 / 2) ** 2
    arrival = sticking * density * speed / (4 * sites)
    load = sites * half_area / (density * VOLUME_L * 1e-3)
    return arrival, load


def simulate(temp, sticking, start_full=False):
    """Integrate weak coverage, strong coverage and relative gas density."""
    arrival, load = chamber_rates(temp, sticking)
    taus = np.array([residence(E_WEAK, temp), residence(E_STRONG, temp)])
    if start_full:
        start = np.ones(2)
    else:
        start = arrival * taus / (1 + arrival * taus)

    def rhs(_, y):
        change = arrival * y[2] * (1 - y[:2]) - y[:2] / taus
        return [change[0], change[1], -y[2] / FLUSH - load * change.sum()]

    run = solve_ivp(rhs, (0, 8), [start[0], start[1], 1.0], method="Radau",
                    rtol=1e-8, atol=1e-12, dense_output=True)
    assert run.success
    return run.sol


def window_from(solution):
    clear = brentq(lambda t: solution(t)[0] - EPS, 0, 8)
    keep = brentq(lambda t: solution(t)[1] - (1 - DELTA), 0, 8)
    return clear, keep


kt = K_EV * T0
tau_w, tau_s = residence(E_WEAK), residence(E_STRONG)
t_min = tau_w * np.log(1 / EPS)
t_max = -tau_s * np.log(1 - DELTA)

# Mean lifetime from the attempt picture, by quadrature of the survival
for energy, tau in ((E_WEAK, tau_w), (E_STRONG, tau_s)):
    mean = tau * quad(lambda u: survival_by_attempts(energy, u * tau), 0, 50)[0]
    assert abs(mean / tau - 1) < 1e-6

# Window limits from integrated rate equations without readsorption
ideal = window_from(simulate(T0, 0.0, start_full=True))
assert abs(ideal[0] / t_min - 1) < 1e-4
assert abs(ideal[1] / t_max - 1) < 1e-4

# Least energy difference: the strong surface just survives weak clearing
gap_min = kt * np.log(np.log(1 / EPS) / -np.log(1 - DELTA))
t_clear = brentq(lambda t: survival_by_attempts(E_WEAK, t) - EPS, 0, 1)
e_limit = brentq(lambda e: survival_by_attempts(e, t_clear) - (1 - DELTA),
                 E_WEAK, E_STRONG)
assert abs(e_limit - E_WEAK - gap_min) < 1e-6

# Chamber with readsorption, at three temperatures
chamber = {}
for temp in (440.0, 450.0, 460.0):
    sol = simulate(temp, STICKING)
    chamber[temp] = (window_from(sol), sol(PURGE), sol)
    assert chamber[temp][0][0] < PURGE < chamber[temp][0][1]
assert chamber[T0][0][0] > 10 * t_min

# Late floor on the weak surface, fed by emission from the strong one
arrival, load = chamber_rates(T0, STICKING)
late = chamber[T0][2](1.5)
gas_late = (load * late[1] / tau_s) / (1 / FLUSH + arrival * load * (1 - late[1]))
floor = arrival * tau_w * gas_late
assert abs(floor / late[0] - 1) < 0.03   # slow drift of strong coverage

# Gaussian spread of binding energies
SIGMA = 0.05
offset = np.linspace(-8 * SIGMA, 8 * SIGMA, 8001)
weight = np.exp(-offset**2 / (2 * SIGMA**2))
weight /= weight.sum()


def spread_loss(energy, time):
    return np.sum(weight * -np.expm1(-time / residence(energy + offset)))


loss_factor = np.exp(SIGMA**2 / (2 * kt**2))
early = 0.01
assert abs(spread_loss(E_STRONG, early) / (early / tau_s) / loss_factor - 1) < 0.01
weak_spread = np.sum(weight * np.exp(-PURGE / residence(E_WEAK + offset)))

# Diffusion length on the weak surface, checked on a lattice of sites
HOP_NM, E_HOP = 0.3, 0.45
hop_rate = NU * np.exp(-E_HOP / kt)
length = np.sqrt(HOP_NM**2 * hop_rate / 4 * tau_w)
n_sites = 3000
bands = np.zeros((3, n_sites))
bands[0, 1:] = bands[2, :-1] = -hop_rate / 4
bands[1] = hop_rate / 2 + 1 / tau_w
source = np.zeros(n_sites)
source[0] = hop_rate / 4
profile = solve_banded((1, 1), bands, source)
lattice_length = 500 * HOP_NM / np.log(profile[100] / profile[600])
assert abs(lattice_length / length - 1) < 1e-3

# Upper estimate of weak coverage beside a strong edge, from local equilibrium;
# checked with a common chemical potential
strong_left = np.exp(-PURGE / tau_s)
odds = strong_left / (1 - strong_left) * np.exp(-(E_STRONG - E_WEAK) / kt)
edge = odds / (1 + odds)


def occupation(energy, mu):
    return 1 / (1 + np.exp(-(energy + mu) / kt))


mu_edge = brentq(lambda m: occupation(E_STRONG, m) - strong_left, -2, 0, xtol=1e-14)
assert abs(occupation(E_WEAK, mu_edge) / edge - 1) < 1e-6

# A prefactor one hundred times larger on both surfaces
NU_HIGH = 1e15
tau_w_high = residence(E_WEAK, nu=NU_HIGH)
tau_s_high = residence(E_STRONG, nu=NU_HIGH)
assert np.exp(-PURGE / tau_s_high) < 1 - DELTA

print(f"Prefactor: {NU:.0e} 1/s; temperature: {T0:.0f} K")
print(f"Binding energies weak, strong: {E_WEAK}, {E_STRONG} eV")
print(f"Thermal energy kT: {kt:.6f} eV")
print(f"E/kT weak, strong: {E_WEAK/kt:.3f}, {E_STRONG/kt:.3f}")
print(f"Escape probability per attempt weak, strong: "
      f"{np.exp(-E_WEAK/kt):.3e}, {np.exp(-E_STRONG/kt):.3e}")
print(f"Residence time weak: {tau_w:.4e} s = {tau_w*1e3:.3f} ms")
print(f"Residence time strong: {tau_s:.2f} s")
print(f"Ratio of residence times: {tau_s/tau_w:.3e}")
print(f"Allowed weak coverage: {EPS}; allowed strong loss: {DELTA}")
print(f"ln(1/eps): {np.log(1/EPS):.4f}; -ln(1-delta): {-np.log(1-DELTA):.5f}")
print(f"Basic window lower limit: {t_min:.4e} s = {t_min*1e3:.2f} ms")
print(f"Basic window upper limit: {t_max:.3f} s")
print(f"Least energy difference for a window: {gap_min:.3f} eV")
print(f"Chosen purge: {PURGE} s")
print(f"Basic model, strong coverage after purge: {strong_left:.4f}")
print(f"Basic model, purge / weak residence time: {PURGE/tau_w:.0f}")
print("--- chamber model, rough inputs ---")
print(f"Molecular mass: {MASS_U:.0f} u; pressure: {PRESSURE_TORR} Torr")
print(f"Sticking: {STICKING}; site density: {SITES_NM2} per nm2")
print(f"Wafer diameter: {WAFER_DIAMETER_MM:.0f} mm; volume: {VOLUME_L} L")
print(f"Gas flush time constant: {FLUSH} s")
print(f"Arrival rate per empty site during dose, a: {arrival:.3e} 1/s")
print(f"Sites of one surface per gas molecule, b: {load:.4f}")
for temp, (limits, state, sol) in chamber.items():
    print(f"{temp:.0f} K: start coverage weak, strong: "
          f"{sol(0)[0]:.3f}, {sol(0)[1]:.5f}")
    print(f"{temp:.0f} K: window with readsorption: "
          f"{limits[0]:.3f} to {limits[1]:.3f} s")
    print(f"{temp:.0f} K: coverage after purge weak, strong: "
          f"{state[0]:.2e}, {state[1]:.4f}")
    print(f"{temp:.0f} K: basic upper limit: "
          f"{-residence(E_STRONG, temp)*np.log(1-DELTA):.3f} s")
print(f"Weak coverage at 1.5 s, integrated: {late[0]:.3e}; formula: {floor:.3e}")
print("--- other neglected effects, 450 K, no readsorption ---")
print(f"Energy spread sigma: {SIGMA} eV; early loss factor: {loss_factor:.2f}")
print(f"Strong loss after purge without spread: {1-strong_left:.4f}")
print(f"Strong loss after purge with spread: {spread_loss(E_STRONG, PURGE):.4f}")
print(f"Weak coverage after purge with spread: {weak_spread:.1e}")
print(f"Prefactor {NU_HIGH:.0e} 1/s: strong residence time {tau_s_high:.3f} s")
print(f"  basic window: {tau_w_high*np.log(1/EPS)*1e3:.4f} to "
      f"{-tau_s_high*np.log(1-DELTA)*1e3:.2f} ms")
print(f"  strong coverage after purge: {np.exp(-PURGE/tau_s_high):.3f}")
print(f"Hop length: {HOP_NM} nm; hop barrier (rough): {E_HOP} eV")
print(f"Diffusion length on weak surface: {length:.1f} nm")
print(f"Weak coverage beside strong edge, upper estimate (local equilibrium): {edge:.2e}")
print("OK")
```

Output:

```
Prefactor: 1e+13 1/s; temperature: 450 K
Binding energies weak, strong: 0.9, 1.3 eV
Thermal energy kT: 0.038778 eV
E/kT weak, strong: 23.209, 33.524
Escape probability per attempt weak, strong: 8.326e-11, 2.758e-15
Residence time weak: 1.2010e-03 s = 1.201 ms
Residence time strong: 36.25 s
Ratio of residence times: 3.019e+04
Allowed weak coverage: 0.001; allowed strong loss: 0.05
ln(1/eps): 6.9078; -ln(1-delta): 0.05129
Basic window lower limit: 8.2965e-03 s = 8.30 ms
Basic window upper limit: 1.860 s
Least energy difference for a window: 0.190 eV
Chosen purge: 0.8 s
Basic model, strong coverage after purge: 0.9782
Basic model, purge / weak residence time: 666
--- chamber model, rough inputs ---
Molecular mass: 200 u; pressure: 0.1 Torr
Sticking: 0.1; site density: 3.0 per nm2
Wafer diameter: 300 mm; volume: 1.0 L
Gas flush time constant: 0.05 s
Arrival rate per empty site during dose, a: 3.903e+03 1/s
Sites of one surface per gas molecule, b: 0.0494
440 K: start coverage weak, strong: 0.889, 1.00000
440 K: window with readsorption: 0.584 to 5.318 s
440 K: coverage after purge weak, strong: 2.69e-04, 0.9946
440 K: basic upper limit: 3.984 s
450 K: start coverage weak, strong: 0.824, 0.99999
450 K: window with readsorption: 0.510 to 2.659 s
450 K: coverage after purge weak, strong: 2.91e-04, 0.9881
450 K: basic upper limit: 1.860 s
460 K: start coverage weak, strong: 0.737, 0.99999
460 K: window with readsorption: 0.458 to 1.445 s
460 K: coverage after purge weak, strong: 3.26e-04, 0.9759
460 K: basic upper limit: 0.897 s
Weak coverage at 1.5 s, integrated: 2.473e-04; formula: 2.451e-04
--- other neglected effects, 450 K, no readsorption ---
Energy spread sigma: 0.05 eV; early loss factor: 2.30
Strong loss after purge without spread: 0.0218
Strong loss after purge with spread: 0.0455
Weak coverage after purge with spread: 3.1e-06
Prefactor 1e+15 1/s: strong residence time 0.363 s
  basic window: 0.0830 to 18.60 ms
  strong coverage after purge: 0.110
Hop length: 0.3 nm; hop barrier (rough): 0.45 eV
Diffusion length on weak surface: 49.7 nm
Weak coverage beside strong edge, upper estimate (local equilibrium): 1.48e-03
OK
```
